# Growth per cycle of hemispherical islands on a square lattice: a numerical check

```python
"""
Result under test: equal hemispherical islands on a square lattice, whose
exposed surface advances by the flat-film growth g in every cycle, have their
largest growth rate at first contact, pi/2 times the flat-film value.
With finite cycles the highest cycle is the contact cycle or the next one.

Symbols: b lattice spacing, r island radius, rho = r/b, g flat-film growth
per cycle, delta = g/b, f = d(mean thickness)/dr (flat film: f = 1).
Lengths inside the functions are in units of b.
"""
import numpy as np
from scipy.optimize import minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import dawsn

PI = np.pi
CLOSURE = 1 / np.sqrt(2)
rng = np.random.default_rng(7)


def rate_formula(rho):
    """Derived growth rate relative to a flat film, square lattice."""
    if rho <= 0.5:
        return 2 * PI * rho**2
    if rho <= CLOSURE:
        return 2 * PI * rho * (1 - rho)
    a = 0.5
    first = np.arcsin(a / np.sqrt(rho**2 - a**2))
    second = np.arctan(a**2 / (rho * np.sqrt(rho**2 - 2 * a**2)))
    return 4 * rho * (first - rho * second)


nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = 0.25 * (nodes + 1), 0.5 * weights
cell_s2 = nodes[:, None]**2 + nodes[None, :]**2
cell_w = weights[:, None] * weights[None, :]


def thickness_formula(rho):
    """Mean thickness / b: closed forms, then the cell average of the height."""
    if rho <= 0.5:
        return 2 * PI * rho**3 / 3
    if rho <= CLOSURE:
        return PI * rho**2 - 2 * PI * rho**3 / 3 - PI / 12
    return float(np.sum(cell_w * np.sqrt(rho**2 - cell_s2)))


def nearest_squared(centres, box, n=1000):
    """Squared distance to the nearest island centre on a periodic grid."""
    x = (np.arange(n) + 0.5) / n * box[0]
    y = (np.arange(n) + 0.5) / n * box[1]
    best = np.full((n, n), np.inf)
    for cx, cy in centres:
        dx = x - cx
        dy = y - cy
        dx = dx - box[0] * np.round(dx / box[0])
        dy = dy - box[1] * np.round(dy / box[1])
        best = np.minimum(best, dx[:, None]**2 + dy[None, :]**2)
    return best


def mean_height(dist2, r):
    return float(np.mean(np.sqrt(np.maximum(r**2 - dist2, 0))))


def rate_direct(dist2, r, half=0.005):
    """Growth rate from the difference of two summed volumes."""
    return (mean_height(dist2, r + half)
            - mean_height(dist2, r - half)) / (2 * half)


# --- square lattice: rate and thickness against the summed height map
square = nearest_squared([(0, 0)], (1, 1))
for rho in (0.2, 0.4, 0.48, 0.52, 0.6, 0.68, 0.75, 0.9, 1.3):
    assert abs(rate_direct(square, rho) - rate_formula(rho)) < 2e-3
for rho in (0.3, 0.5, 0.6, 0.7, 0.8):
    assert abs(mean_height(square, rho) - thickness_formula(rho)) < 1e-4
assert abs(mean_height(square, 5.0) - (5 - 1 / 60)) < 1e-3
scan = np.arange(0.30, 1.0, 0.01)
direct = np.array([rate_direct(square, s) for s in scan])
peak_at = scan[np.argmax(direct)]
peak_direct = direct.max()
assert abs(peak_at - 0.5) < 0.02
assert abs(peak_direct - PI / 2) < 3e-3
assert abs(rate_formula(CLOSURE + 1e-10) - rate_formula(CLOSURE)) < 1e-3

# --- other lattices: z neighbours, area per island
s3 = np.sqrt(3)
triangular = nearest_squared([(0, 0), (0.5, s3 / 2)], (1, s3))
honeycomb = nearest_squared(
    [(0, 0), (0, 1), (s3 / 2, 1.5), (s3 / 2, 2.5)], (s3, 3))
for dist2, z, area in ((triangular, 6, s3 / 2), (square, 4, 1.0),
                       (honeycomb, 3, 3 * s3 / 4)):
    for r in (0.52, 0.55):
        predicted = (2 * PI * r**2 - z * PI * r * (r - 0.5)) / area
        assert abs(rate_direct(dist2, r) - predicted) < 3e-3
tri_scan = np.array([rate_direct(triangular, s) for s in scan])
hon_scan = np.array([rate_direct(honeycomb, s) for s in scan])
tri_at, hon_at = scan[np.argmax(tri_scan)], scan[np.argmax(hon_scan)]
assert abs(tri_at - 0.5) < 0.02
assert abs(tri_scan.max() - PI / s3) < 0.02   # kink smeared by the difference
assert abs(hon_at - 0.75) < 0.03              # flat maximum

# --- finite cycles: which cycle is highest, and how high
for delta in (0.005, 0.01, 0.03, 0.06, 0.1):
    for start in rng.uniform(0, delta, 12):
        edges = start + delta * np.arange(int(1.2 / delta))
        gpc = np.diff([thickness_formula(e) for e in edges]) / delta
        contact_index = np.searchsorted(edges, 0.5) - 1
        assert np.argmax(gpc) in (contact_index, contact_index + 1)
        assert PI / 2 - 14 * PI * delta**2 / 3 <= gpc.max() < PI / 2

# --- worked example (round, illustrative parameters)
g_nm, b_nm, probe_nm, spread_cycles = 0.1, 10.0, 0.3, 20
delta = g_nm / b_nm
cycles = np.arange(0, 301)
thick_nm = b_nm * np.array([thickness_formula(n * delta) for n in cycles])
gpc_nm = np.diff(thick_nm)
best_cycle = int(np.argmax(gpc_nm)) + 1
contact_cycle = b_nm / 2 / g_nm
assert best_cycle in (round(contact_cycle), round(contact_cycle) + 1)

# --- neglected effect 1: random island positions, same density


def random_rate(r):
    x = np.sqrt(PI) * r
    return 2 * x * dawsn(x)


found = minimize_scalar(lambda r: -random_rate(r), bounds=(0.3, 2),
                        method="bounded")
random_at, random_peak = found.x, -found.fun
side = np.sqrt(20000)
tree = cKDTree(rng.uniform(0, side, (20000, 2)), boxsize=side)
line = (np.arange(700) + 0.5) * side / 700
samples = np.stack(np.meshgrid(line, line), axis=-1).reshape(-1, 2)
random_d2 = tree.query(samples)[0]**2
for r in (0.5, random_at, 1.2):
    assert abs(rate_direct(random_d2, r, 0.05) - random_rate(r)) < 0.04

# --- neglected effect 2: spread of starting times on the square lattice,
# for one random assignment of the times to the islands (the order matters)


def spread_peak(spread, islands=8, m=80):
    delays = rng.permutation(np.linspace(0, spread, islands**2))
    delays = delays.reshape(islands, islands)
    x = (np.arange(m) + 0.5) / m - 0.5
    radii = np.arange(0.40, 1.0, 0.02)
    volume = []
    for rho in radii:
        top = np.zeros((islands, islands, m, m))
        for i in (-1, 0, 1):
            for j in (-1, 0, 1):
                rad = np.roll(rho - delays, (-i, -j), axis=(0, 1))
                d2 = (x[:, None] - i)**2 + (x[None, :] - j)**2
                np.maximum(top, rad[:, :, None, None]**2 - d2, out=top)
        volume.append(np.mean(np.sqrt(top)))
    rates = np.diff(volume) / np.diff(radii)
    k = int(np.argmax(rates))
    return rates[k], 0.5 * (radii[k] + radii[k + 1])


assert abs(spread_peak(0.0)[0] - PI / 2) < 0.02   # coarse grid
spread_value, spread_at = spread_peak(spread_cycles * delta)
assert spread_value < PI / 2 - 0.02

# --- neglected effect 3: precursor as a rigid sphere of finite radius,
# with growth assumed proportional to the island area that it can touch
cos_t = ((np.arange(600) + 0.5) / 600)[:, None]
phi = ((np.arange(600) + 0.5) / 600 * PI / 2)[None, :]
sin_t = np.sqrt(1 - cos_t**2)
dir_x, dir_y = sin_t * np.cos(phi), sin_t * np.sin(phi)


def accessible_rate(r, probe):
    """Area of the islands that the sphere can touch, per lattice cell."""
    reach = r + probe
    free = (reach * dir_x < 0.5) & (reach * dir_y < 0.5)
    free = free & (reach * cos_t >= probe)
    return 2 * PI * r**2 * np.mean(free)


for r in (0.45, 0.6, 0.8):
    assert abs(accessible_rate(r, 0.0) - rate_formula(r)) < 5e-3
probe = probe_nm / b_nm
probe_contact = accessible_rate(0.5, probe)
probe_scan = np.arange(0.40, 0.70, 0.005)
probe_rates = [accessible_rate(r, probe) for r in probe_scan]
probe_peak = max(probe_rates)
probe_at = probe_scan[int(np.argmax(probe_rates))]
assert probe_peak < PI / 2

# --- output
print(f"Flat-film growth per cycle g: {g_nm:.2f} nm")
print(f"Island spacing b: {b_nm:.1f} nm")
print(f"Island density 1/b^2: {1 / (b_nm * 1e-7)**2:.2e} cm^-2")
print(f"Window g/b: {delta:.3f} (no unit)")
print(f"Peak rate pi/2: {PI / 2:.4f} x flat film")
print(f"Peak rate from height map: {peak_direct:.4f} x flat film")
print(f"Peak position from height map: r/b = {peak_at:.2f}")
flat_r = b_nm / np.sqrt(2 * PI)
print(f"Radius where rate equals flat film: {flat_r:.2f} nm")
print(f"Cycles to that radius: {flat_r / g_nm:.1f}")
print(f"Radius at first contact: {b_nm / 2:.2f} nm")
print(f"Cycles to first contact: {contact_cycle:.1f}")
print(f"Radius at closure of substrate: {b_nm * CLOSURE:.2f} nm")
print(f"Cycles to closure: {b_nm * CLOSURE / g_nm:.1f}")
print(f"Rate at closure: {rate_formula(CLOSURE):.4f} x flat film")
for n in (10, 25, 40, 50, 51, 52, 60, 71, 100, 200, 300):
    print(f"GPC in cycle {n}: {gpc_nm[n - 1]:.5f} nm")
print(f"Highest cycle: number {best_cycle}")
print(f"GPC of highest cycle: {gpc_nm.max() / g_nm:.5f} x flat film")
print(f"Its deficit below pi/2: {PI / 2 - gpc_nm.max() / g_nm:.2e}")
print(f"Bound on deficit 14 pi (g/b)^2/3: {14 * PI * delta**2 / 3:.2e}")
print(f"Mean thickness at contact: {thick_nm[50]:.3f} nm")
print(f"Flat-film thickness at contact: {50 * g_nm:.3f} nm")
print(f"Mean thickness after 300 cycles: {thick_nm[300]:.3f} nm")
print(f"Flat-film thickness after 300 cycles: {300 * g_nm:.3f} nm")
print(f"Triangular lattice peak: {PI / s3:.4f} x flat film")
print(f"Triangular peak position from height map: r/b = {tri_at:.2f}")
print(f"Honeycomb peak from height map: {hon_scan.max():.3f} x flat film")
print(f"Honeycomb rate at contact: {2 * PI / (3 * s3):.3f} x flat film")
print(f"Honeycomb peak position from height map: r/b = {hon_at:.2f}")
print(f"Random positions, peak: {random_peak:.3f} x flat film")
print(f"Random positions, radius at peak: {random_at * b_nm:.2f} nm")
print(f"Spread of starting times: {spread_cycles} cycles")
print(f"Spread starts, one random order, peak: {spread_value:.2f} x flat film")
print(f"Spread starts, oldest radius at peak: {spread_at * b_nm:.1f} nm")
print(f"Precursor radius: {probe_nm:.2f} nm")
print(f"Finite precursor, rate at contact: {probe_contact:.2f} x flat film")
print(f"Finite precursor, peak: {probe_peak:.2f} x flat film")
print(f"Finite precursor, radius at peak: {probe_at * b_nm:.1f} nm")
print("ALL CHECKS PASSED")
```

It prints:

```
Flat-film growth per cycle g: 0.10 nm
Island spacing b: 10.0 nm
Island density 1/b^2: 1.00e+12 cm^-2
Window g/b: 0.010 (no unit)
Peak rate pi/2: 1.5708 x flat film
Peak rate from height map: 1.5701 x flat film
Peak position from height map: r/b = 0.51
Radius where rate equals flat film: 3.99 nm
Cycles to that radius: 39.9
Radius at first contact: 5.00 nm
Cycles to first contact: 50.0
Radius at closure of substrate: 7.07 nm
Cycles to closure: 70.7
Rate at closure: 1.3013 x flat film
GPC in cycle 10: 0.00568 nm
GPC in cycle 25: 0.03772 nm
GPC in cycle 40: 0.09804 nm
GPC in cycle 50: 0.15396 nm
GPC in cycle 51: 0.15706 nm
GPC in cycle 52: 0.15693 nm
GPC in cycle 60: 0.15140 nm
GPC in cycle 71: 0.13068 nm
GPC in cycle 100: 0.11039 nm
GPC in cycle 200: 0.10219 nm
GPC in cycle 300: 0.10095 nm
Highest cycle: number 51
GPC of highest cycle: 1.57059 x flat film
Its deficit below pi/2: 2.09e-04
Bound on deficit 14 pi (g/b)^2/3: 1.47e-03
Mean thickness at contact: 2.618 nm
Flat-film thickness at contact: 5.000 nm
Mean thickness after 300 cycles: 29.720 nm
Flat-film thickness after 300 cycles: 30.000 nm
Triangular lattice peak: 1.8138 x flat film
Triangular peak position from height map: r/b = 0.50
Honeycomb peak from height map: 1.360 x flat film
Honeycomb rate at contact: 1.209 x flat film
Honeycomb peak position from height map: r/b = 0.75
Random positions, peak: 1.285 x flat film
Random positions, radius at peak: 8.47 nm
Spread of starting times: 20 cycles
Spread starts, one random order, peak: 1.55 x flat film
Spread starts, oldest radius at peak: 6.5 nm
Precursor radius: 0.30 nm
Finite precursor, rate at contact: 1.34 x flat film
Finite precursor, peak: 1.35 x flat film
Finite precursor, radius at peak: 5.3 nm
ALL CHECKS PASSED
```
